# When interface reactions suppress a second silicide layer: the Gösele–Tu threshold: a program that tests the result

```python
"""Competition of two silicide layers (Goesele-Tu model).

Stack: metal M | layer b = M_p Si | layer g = M_q Si | silicon, with p > q.
Only metal moves. For each layer:
  drop   c : equilibrium drop of metal concentration across it (atoms/nm^3)
  kappa  k : series coefficient of its two interface reactions (nm/s)
  diff   D : metal diffusivity (nm^2/s)
  vol    V : volume per Si atom (nm^3);  ratio : metal atoms per Si atom
Result under test: with metal left and steady diffusion profiles in the layers,
a very thin layer g shrinks while layer b is thinner than
  x_c = (D_b/k_b) * (q k_b c_b / (p k_g c_g) - 1)
and grows when b is thicker. If x_c < 0, a very thin g grows from the start.
Lengths are in nm, times in s, fluxes in atoms/(nm^2 s).
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

Layer = namedtuple("Layer", "drop kappa diff vol ratio")


# ---------- derived formulas ----------
def flux(layer, x):
    return layer.drop / (1 / layer.kappa + x / layer.diff)


def threshold(b, g, seed=0.0, si_fraction=0.0):
    """Thickness of b above which a g layer of thickness seed grows."""
    limit_g = g.kappa * g.drop * (1 + g.ratio * si_fraction)
    strength = g.ratio * b.kappa * b.drop / (b.ratio * limit_g)
    slowing = 1 + seed * g.kappa / g.diff
    return b.diff / b.kappa * (strength * slowing - 1)


def time_b_alone(b, drop_on_si, x):
    return b.ratio * (x / b.kappa + x**2 / (2 * b.diff)) / (b.vol * drop_on_si)


def time_conversion(b, g, x):
    p, q = b.ratio, g.ratio
    return q * (p - q) * (x / g.kappa + x**2 / (2 * g.diff)) / (p * g.vol * g.drop)


def late_ratio(b, g):
    w = b.vol / g.vol
    r = b.diff * b.drop / (g.diff * g.drop)
    a = b.ratio / g.ratio
    return ((r - w) + np.sqrt((r - w)**2 + 4 * a * w * r)) / (2 * a)


# ---------- independent calculations ----------
def chain_flux(layer, x, n=30):
    """Steady flux through a chain of sites with unequal end barriers."""
    k_in, k_out = layer.kappa / 0.3, layer.kappa / 0.7
    link = layer.diff * n / x
    m = np.zeros((n + 1, n + 1))
    for i in range(n):
        m[i, i] += link
        m[i + 1, i + 1] += link
        m[i, i + 1] -= link
        m[i + 1, i] -= link
    m[0, 0] += k_in
    m[n, n] += k_out
    source = np.zeros(n + 1)
    source[0] = k_in * layer.drop
    return k_out * np.linalg.solve(m, source)[n]


def rates_from_atoms(b, g, flux_b, flux_g, flux_si=0.0):
    """Growth rates from total metal and silicon counts of the stack."""
    counts = np.array([[b.ratio, g.ratio], [1.0, 1.0]])
    gained = np.array([flux_b, flux_g / g.ratio + flux_si])
    units = np.linalg.solve(counts, gained)
    return np.array([b.vol * units[0], g.vol * units[1]])


def threshold_search(b, g, seed, si_fraction=0.0):
    fg = chain_flux(g, seed)

    def rate_g(x):
        return rates_from_atoms(b, g, chain_flux(b, x), fg, si_fraction * fg)[1]
    return brentq(rate_g, 0.1, 1e5, xtol=1e-9)


def grow(b, g, start, t_end, **options):
    def rhs(t, x):
        return rates_from_atoms(b, g, flux(b, x[0]), flux(g, x[1]))
    return solve_ivp(rhs, (0, t_end), start, method="BDF",
                     rtol=1e-8, atol=1e-9, **options)


def moving_boundaries(b, g, start, t_end, scale=1.0, n=12):
    """Time-dependent diffusion in both layers, metal storage included.

    The two interface reactions of a layer get equal coefficients, 2 k each.
    The small shift from the steady formula depends on this choice in layer g:
    an unequal split can make it a few tenths of a percent, of either sign.

    scale multiplies the homogeneity ranges at fixed product of drop with
    kappa and with diff, so scale -> 0 is the quasi-steady limit.
    """
    b = b._replace(drop=b.drop * scale, kappa=b.kappa / scale, diff=b.diff / scale)
    g = g._replace(drop=g.drop * scale, kappa=g.kappa / scale, diff=g.diff / scale)

    def faces(layer, e, x):
        h, k = x / n, 2 * layer.kappa
        j, f = np.empty(n + 1), np.empty(n + 1)
        j[1:-1] = layer.diff * (e[:-1] - e[1:]) / h
        end = 1 / k + h / (2 * layer.diff)
        j[0], j[-1] = (layer.drop - e[0]) / end, e[-1] / end
        f[1:-1] = (e[:-1] + e[1:]) / 2
        f[0], f[-1] = layer.drop - j[0] / k, j[-1] / k
        return j, f, h

    def rhs(t, y):
        eb, eg = y[:n], y[n:2 * n]
        jb, fb, hb = faces(b, eb, y[-2])
        jg, fg, hg = faces(g, eg, y[-1])
        jump = b.ratio + b.vol * fb[-1] - g.ratio - g.vol * fg[0]
        v1 = (jb[-1] - jg[0]) / jump                  # b/g boundary, Si/(nm^2 s)
        v2 = jg[-1] / (g.ratio + g.vol * fg[-1])      # g/Si boundary
        vb = b.vol * np.linspace(0, v1, n + 1)
        vg = g.vol * np.linspace(v1, v2, n + 1)
        db = (jb[:-1] - jb[1:] + vb[1:] * (fb[1:] - eb) - vb[:-1] * (fb[:-1] - eb)) / hb
        dg = (jg[:-1] - jg[1:] + vg[1:] * (fg[1:] - eg) - vg[:-1] * (fg[:-1] - eg)) / hg
        return np.concatenate([db, dg, [b.vol * v1, g.vol * (v2 - v1)]])

    def turns(t, y):
        return rhs(t, y)[-1]

    def vanishes(t, y):
        return y[-1] - 0.5
    turns.terminal, turns.direction = True, 1
    vanishes.terminal, vanishes.direction = True, -1

    def profile(layer, x):
        j = flux(layer, x)
        depth = (np.arange(n) + 0.5) * x / n
        return layer.drop - j / (2 * layer.kappa) - j * depth / layer.diff
    y0 = np.concatenate([profile(b, start[0]), profile(g, start[1]), start])
    s = solve_ivp(rhs, (0, t_end), y0, method="BDF", rtol=1e-7, atol=1e-9,
                  events=[turns, vanishes])
    assert s.success
    return s.y[-2, -1], s.y[-1, -1], len(s.t_events[0]), len(s.t_events[1])


# ---------- model parameters (round values) ----------
T = 573.0
b = Layer(drop=0.5, kappa=100.0, diff=2000.0, vol=0.033, ratio=2.0)
g = Layer(drop=0.2, kappa=5.0, diff=1000.0, vol=0.024, ratio=1.0)
drop_b_on_si = 0.6
vol_metal = 0.011
p, q = b.ratio, g.ratio
x_c = threshold(b, g)

# series flux law against the chain
for layer in (b, g):
    for x in (1.0, 50.0, 700.0):
        assert abs(chain_flux(layer, x) / flux(layer, x) - 1) < 1e-8

# threshold against root search, for several stoichiometries and seeds
cases = [(b, g), (b._replace(ratio=3.0), g._replace(ratio=2.0)),
         (b._replace(ratio=1.0, kappa=40.0), g._replace(ratio=0.5))]
for bb, gg in cases:
    assert abs(threshold_search(bb, gg, 1e-3) / threshold(bb, gg) - 1) < 1e-4
    assert abs(threshold_search(bb, gg, 5.0) / threshold(bb, gg, 5.0) - 1) < 1e-7

# fast g interfaces remove the suppression, fast b interfaces do not
kappa_g_limit = q * b.kappa * b.drop / (p * g.drop)
for factor, sign in ((0.9, -1), (1.1, 1)):
    trial = g._replace(kappa=factor * kappa_g_limit)
    rate = rates_from_atoms(b, trial, chain_flux(b, 1e-3), chain_flux(trial, 1e-3))[1]
    assert rate * sign > 0
x_c_fast_b = threshold_search(b._replace(kappa=1e7), g, 1e-3)
assert abs(x_c_fast_b / (x_c + b.diff / b.kappa) - 1) < 1e-4

# full diffusion calculation: recovery at the threshold, loss, growth
xb_turn, xg_turn, turned, lost = moving_boundaries(b, g, [400.0, 20.0], 2e4)
assert turned == 1 and lost == 0
storage_shift = xb_turn / threshold(b, g, xg_turn) - 1
assert abs(storage_shift) < 0.02          # storage is of order 1 percent
xb_fine = moving_boundaries(b, g, [400.0, 20.0], 2e4, n=24)[0]
assert abs(xb_fine / xb_turn - 1) < 2e-3
xb_q, xg_q, turned, lost = moving_boundaries(b, g, [400.0, 20.0], 2e4, scale=0.1)
assert turned == 1 and abs(xb_q / threshold(b, g, xg_q) - 1) < 2e-3
xb_lost, xg_lost, turned, lost = moving_boundaries(b, g, [400.0, 8.0], 2e4)
assert lost == 1 and turned == 0 and xb_lost < x_c
xb_up, xg_up, turned, lost = moving_boundaries(b, g, [520.0, 1.0], 600.0)
assert lost == 0 and xg_up > 1.0

# waiting time of b alone
t_c = time_b_alone(b, drop_b_on_si, x_c)
b_on_si = b._replace(drop=drop_b_on_si)
t_quad = quad(lambda x: p / (b.vol * chain_flux(b_on_si, x)), 1e-6, x_c)[0]
assert abs(t_quad / t_c - 1) < 1e-5

# onset, later growth and one-way crossing
flux_b_c, flux_g_c = flux(b, x_c), flux(g, 0.0)
onset = g.vol * b.vol * flux_b_c**3 / (p * (p - q) * b.diff * b.drop)
early = grow(b, g, [x_c, 0.0], 100.0)
assert abs(early.y[1, -1] / (onset * 100.0**2 / 2) - 1) < 0.03


def visible(t, x):
    return x[1] - 5.0


later = grow(b, g, [x_c, 0.0], 36000.0, events=visible,
             t_eval=np.linspace(0, 36000, 361))
assert np.all(np.diff(later.y[1]) > 0) and np.all(np.diff(later.y[0]) > 0)
t_vis, xb_vis = later.t_events[0][0], later.y_events[0][0][0]
very_late = grow(b, g, [x_c, 0.0], 1e12).y[:, -1]
y_late = late_ratio(b, g)
assert abs(very_late[0] / very_late[1] / y_late - 1) < 2e-3

# finite metal film
h_c = p * x_c * vol_metal / b.vol
film = 100.0
xb_film = film * b.vol / (p * vol_metal)
xg_film = film * g.vol / (q * vol_metal)
t_film = time_b_alone(b, drop_b_on_si, xb_film)
t_conv = time_conversion(b, g, xg_film)


def b_gone(t, x):
    return x[0]


b_gone.terminal = True
conv = solve_ivp(lambda t, x: rates_from_atoms(b, g, 0.0, flux(g, x[1])),
                 (0, 1e5), [xb_film, 0.0], events=b_gone, rtol=1e-9, atol=1e-9)
assert abs(conv.t[-1] / t_conv - 1) < 1e-4
assert abs(conv.y[1, -1] / xg_film - 1) < 1e-5

# neglected effects: silicon motion, nucleation, temperature error
si_fraction = 0.05
x_c_si = threshold(b, g, si_fraction=si_fraction)
assert abs(threshold_search(b, g, 1e-3, si_fraction) / x_c_si - 1) < 1e-4
drive_eV = 0.2
drive = drive_eV * const.e / (g.vol * 1e-27)
kT = const.k * T / const.e
nuclei = []
for sigma in (0.2, 0.4):
    def minus_energy(r_nm):
        r = r_nm * 1e-9
        return -(4 * np.pi * r**2 * sigma - 4 / 3 * np.pi * r**3 * drive) / const.e
    best = minimize_scalar(minus_energy, bounds=(0.01, 3.0), method="bounded",
                           options={"xatol": 1e-9})
    radius = 2 * sigma / drive * 1e9
    barrier = 16 * np.pi * sigma**3 / (3 * drive**2) / const.e
    assert abs(best.x / radius - 1) < 1e-4 and abs(-best.fun / barrier - 1) < 1e-6
    nuclei.append((sigma, radius, barrier, threshold(b, g, 2 * radius) - x_c))
E_b, E_g = 1.5, 1.8


def threshold_at(temp):
    inv = const.e / const.k * (1 / T - 1 / temp)
    fb, fg = np.exp(E_b * inv), np.exp(E_g * inv)
    return threshold(b._replace(kappa=b.kappa * fb, diff=b.diff * fb),
                     g._replace(kappa=g.kappa * fg))


# ---------- output ----------
print(f"temperature {T:.0f} K, kT {kT:.4f} eV; p = {p:.0f}, q = {q:.0f}")
for name, s in (("b", b), ("g", g)):
    print(f"layer {name}: c {s.drop} /nm3, k {s.kappa:.0f} nm/s, "
          f"D {s.diff:.0f} nm2/s, V {s.vol} nm3")
    print(f"layer {name}: k*c {s.kappa * s.drop:.2f} /(nm2 s), "
          f"D/k {s.diff / s.kappa:.0f} nm")
    print(f"layer {name}: c*V/ratio {100 * s.drop * s.vol / s.ratio:.2f} % of its metal")
print(f"drop in b directly on Si: {drop_b_on_si} /nm3; V_M {vol_metal} nm3")
print(f"ratio q k_b c_b/(p k_g c_g): "
      f"{q * b.kappa * b.drop / (p * g.kappa * g.drop):.2f}")
print(f"critical thickness x_c: {x_c:.1f} nm")
print(f"x_c by root search (seed 0.001 nm): {threshold_search(b, g, 1e-3):.2f} nm")
print(f"x_c for very fast b interfaces: {x_c_fast_b:.1f} nm")
print(f"k_g above which a very thin g always grows: {kappa_g_limit:.0f} nm/s")
print(f"fluxes at x_c: J_b {flux_b_c:.3f}, J_g {flux_g_c:.3f} /(nm2 s)")
print(f"waiting time to x_c: {t_c:.0f} s = {t_c / 3600:.2f} h")
print(f"critical metal thickness h_c: {h_c:.1f} nm")
print("moving-boundary calculation, start b 400 nm:")
print(f"  g from 20 nm: minimum {xg_turn:.2f} nm at b {xb_turn:.1f} nm")
print(f"  formula X(l) there: {threshold(b, g, xg_turn):.1f} nm")
print(f"  shift from formula, equal k at both faces: {100 * storage_shift:.3f} %")
print(f"  change of b at minimum on doubling cells: {xb_fine - xb_turn:.4f} nm")
print(f"  g from 8 nm: down to {xg_lost:.2f} nm at b {xb_lost:.1f} nm")
print(f"start b 520 nm, g 1 nm: after 600 s g is {xg_up:.2f} nm")
print(f"onset coefficient S: {onset:.3e} nm/s2")
print(f"g 100 s after x_c: {early.y[1, -1]:.5f} nm, S t^2/2 {onset * 5000:.5f} nm")
print(f"g reaches 5 nm {t_vis:.0f} s after x_c, at b {xb_vis:.1f} nm")
for i in (36, 360):
    print(f"{later.t[i] / 3600:.0f} h after x_c: b {later.y[0, i]:.1f} nm, "
          f"g {later.y[1, i]:.1f} nm")
print(f"late ratio x_b/x_g: {y_late:.4f}, integrated "
      f"{very_late[0] / very_late[1]:.4f}")
print(f"metal film {film:.0f} nm: b reaches {xb_film:.1f} nm in {t_film:.0f} s")
print(f"  then g reaches {xg_film:.1f} nm in a further {t_conv:.0f} s")
print(f"silicon flux {si_fraction} J_g: x_c becomes {x_c_si:.1f} nm")
print(f"nucleation drive: {drive_eV} eV per MSi unit = {drive:.3e} J/m3")
for sigma, radius, barrier, shift in nuclei:
    print(f"  interface energy {sigma} J/m2: radius {radius:.2f} nm")
    print(f"    barrier {barrier:.2f} eV = {barrier / kT:.1f} kT, "
          f"seed-size shift of x_c {shift:.1f} nm")
print(f"activation energies: b {E_b} eV, g interfaces {E_g} eV")
print(f"x_c at {T - 10:.0f} K {threshold_at(T - 10):.1f} nm, "
      f"at {T + 10:.0f} K {threshold_at(T + 10):.1f} nm")
print("tests ok")
```

Printed output:

```
temperature 573 K, kT 0.0494 eV; p = 2, q = 1
layer b: c 0.5 /nm3, k 100 nm/s, D 2000 nm2/s, V 0.033 nm3
layer b: k*c 50.00 /(nm2 s), D/k 20 nm
layer b: c*V/ratio 0.83 % of its metal
layer g: c 0.2 /nm3, k 5 nm/s, D 1000 nm2/s, V 0.024 nm3
layer g: k*c 1.00 /(nm2 s), D/k 200 nm
layer g: c*V/ratio 0.48 % of its metal
drop in b directly on Si: 0.6 /nm3; V_M 0.011 nm3
ratio q k_b c_b/(p k_g c_g): 25.00
critical thickness x_c: 480.0 nm
x_c by root search (seed 0.001 nm): 480.00 nm
x_c for very fast b interfaces: 500.0 nm
k_g above which a very thin g always grows: 125 nm/s
fluxes at x_c: J_b 2.000, J_g 1.000 /(nm2 s)
waiting time to x_c: 6303 s = 1.75 h
critical metal thickness h_c: 320.0 nm
moving-boundary calculation, start b 400 nm:
  g from 20 nm: minimum 6.50 nm at b 496.1 nm
  formula X(l) there: 496.3 nm
  shift from formula, equal k at both faces: -0.036 %
  change of b at minimum on doubling cells: -0.0009 nm
  g from 8 nm: down to 0.50 nm at b 445.0 nm
start b 520 nm, g 1 nm: after 600 s g is 3.24 nm
onset coefficient S: 3.168e-06 nm/s2
g 100 s after x_c: 0.01558 nm, S t^2/2 0.01584 nm
g reaches 5 nm 2088 s after x_c, at b 541.4 nm
1 h after x_c: b 579.5 nm, g 12.1 nm
10 h after x_c: b 1091.5 nm, g 174.3 nm
late ratio x_b/x_g: 2.9699, integrated 2.9703
metal film 100 nm: b reaches 150.0 nm in 720 s
  then g reaches 218.2 nm in a further 7025 s
silicon flux 0.05 J_g: x_c becomes 456.2 nm
nucleation drive: 0.2 eV per MSi unit = 1.335e+09 J/m3
  interface energy 0.2 J/m2: radius 0.30 nm
    barrier 0.47 eV = 9.5 kT, seed-size shift of x_c 1.5 nm
  interface energy 0.4 J/m2: radius 0.60 nm
    barrier 3.75 eV = 76.0 kT, seed-size shift of x_c 3.0 nm
activation energies: b 1.5 eV, g interfaces 1.8 eV
x_c at 563 K 537.0 nm, at 583 K 430.5 nm
tests ok
```
